Formation-energy errors at stability vertices and nearly parallel phase boundaries

**1. Definitions and conventions**

A system contains n elements, labelled j. Phase i has N_ij atoms of element j per formula unit, and N_i denotes the row of these numbers. Its formation energy H_i, in eV per formula unit, is measured from the elements in their reference states, with energies E_j^el per atom:

H_i = E_i − Σ_j N_ij E_j^el.

The relative chemical potential is Δμ_j = μ_j − E_j^el. The symbol δ denotes the computed value minus the correct value of the same quantity. Energies are static, without vibrations, until section 8.

Taking the atoms of one formula unit of phase k from the reservoirs costs N_k·Δμ, and binding them into the phase gives H_k. The phase does not precipitate if

N_k·Δμ ≤ H_k.  (1)

For an element this reads Δμ_j ≤ 0. A host compound in equilibrium satisfies (1) with the equality sign. A vertex is a point where n phases with linearly independent rows satisfy the equality and every other phase satisfies (1). Collecting the n active rows in the square matrix N gives

NΔμ = H,  Δμ = N⁻¹H.  (2)

**2. The linear law and its range**

Suppose that the computed energies are H + δH. The stoichiometric numbers are integers and carry no error. If the same phases remain active, the computed vertex satisfies

N(Δμ + δΔμ) = H + δH.

Subtracting (2) and multiplying by N⁻¹ gives

δΔμ = N⁻¹δH.  (3)

There is no second-order term, since (2) is linear in H. What limits (3) is the list of active phases. For an inactive phase k define the slack s_k = H_k − N_k·Δμ > 0. After the perturbation it is

s_k′ = H_k + δH_k − N_k·(Δμ + N⁻¹δH)
  = s_k + δH_k − N_k N⁻¹δH.  (4)

If every s_k′ is positive, the displaced point is still a vertex and (3) holds. If one becomes negative, the displaced point lies outside the stability region. Either another phase becomes active, or the host loses its stability region altogether. With three or more elements the new phase can cut off the corner and replace the old vertex by several new ones.

**3. Two elements: the role of the angle**

For two elements each boundary is a line in the plane of the chemical potentials. Dividing the equation of line i by |N_i| gives the unit normal u_i = N_i/|N_i|. An error δH_i moves the line along this normal by

d_i = δH_i/|N_i|.

This displacement does not depend on the size chosen for the formula unit, because δH_i and |N_i| scale together. Let θ be the angle between the normals, c = cosθ, s = sinθ, and v = δΔμ. Then u₁·v = d₁ and u₂·v = d₂. Write v = αu₁ + βu₂. The two conditions become

α + cβ = d₁,  cα + β = d₂,

with the solution

α = (d₁ − cd₂)/s²,  β = (d₂ − cd₁)/s².

Since v·v = α(u₁·v) + β(u₂·v) = αd₁ + βd₂,

|δΔμ|² = (d₁² + d₂² − 2d₁d₂ cosθ)/sin²θ.  (5)

Two cases show what the angle does. For equal displacements d₁ = d₂ = d, the numerator is 2d²(1 − c), and s² = (1 − c)(1 + c), so

|δΔμ| = |d|√(2/(1 + c)) = |d|/cos(θ/2).

For opposite displacements d₁ = −d₂ = d, the numerator is 2d²(1 + c), and

|δΔμ| = |d|√(2/(1 − c)) = |d|/sin(θ/2).  (6)

As θ → 0 the first shift tends to |d|, while the second grows as 2|d|/θ. In the second case α = −β, so the vertex moves along u₁ − u₂, which is nearly the common direction of the two lines. Two nearly parallel lines fix the position across themselves well and the position along themselves badly.

The same statement in matrix language uses the matrix U with rows u₁ and u₂. The product UUᵀ has diagonal elements 1 and off-diagonal elements c. Its eigenvectors are (1, 1) and (1, −1), with eigenvalues 1 + c and 1 − c. The singular values of U are therefore √(1 + c) and √(1 − c), and the smaller one belongs to the difference of the displacements. Near-parallelism amplifies the difference between the two displacements d₁ and d₂, not their common part. Equal errors δH per formula unit are not equal displacements when |N₁| ≠ |N₂|: for the rows (1, 2) and (4, 7) they move the vertex by 5.8|δH|.

**4. More than two elements**

Let c_k be column k of N⁻¹, the response of the vertex to H_k. From NN⁻¹ = 1,

N_k·c_k = 1,  N_i·c_k = 0 for i ≠ k.

Thus c_k is orthogonal to the other n − 1 rows. These leave one free direction, with unit vector m, so c_k = m/(N_k·m). But |N_k·m| is the distance of N_k from the space spanned by the other rows. Hence

|∂Δμ/∂H_k| = 1/dist(N_k, span of the other rows).  (7)

The distance depends on the size chosen for the formula unit, so phases should be compared through the displacement d_k = δH_k/|N_k| of section 3. It moves the vertex by |d_k| |N_k|/dist. The amplification is strong when row k, divided by its length, lies close to the span of the other rows. Near dependence among the other rows alone does not amplify d_k. Small pairwise angles are not required. The rows of the generic formulas AO, BO and A₁₀B₁₀O₂₁ are at least 30° apart, yet the factor |N_k|/dist for the third is 44.

For a ternary host with row N₀ and unit vector h = N₀/|N₀|, the phase diagram is drawn on the plane where the host equality holds. The boundary of phase i in this plane has the projected normal

p_i = N_i − (N_i·h)h.

The distance of N₁ from the span of N₀ and N₂ is found by removing the component along h, which leaves p₁, and then the component along p₂. With φ the angle between p₁ and p₂,

|∂Δμ/∂H₁| = 1/(|p₁| |sinφ|).  (8)

Two angles matter here. If χ₁ is the angle between N₁ and the host row, then |p₁| = |N₁| sinχ₁, and a displacement d₁ = δH₁/|N₁| moves the vertex by |d₁|/(sinχ₁ |sinφ|). The angle φ is visible in a diagram drawn to scale in the host plane, while χ₁ is not. The usual plot with two chemical potentials as axes distorts φ; in the example below it would appear as 8.1° or 2.6°, depending on the axes. Take the generic formulas ABO₃ (host), AO and A₈B₄O₁₅, used here for their stoichiometry alone. The smallest pairwise angle between their rows is 10.24°, between A₈B₄O₁₅ and the host, and φ is 7.56°. Together they amplify a displacement of the A₈B₄O₁₅ boundary about 43 times.

The limiting case is exact dependence. The row of A₂BO₄ is the sum of the rows of ABO₃ and AO. With Δμ_A + Δμ_B + 3Δμ_O = H(ABO₃), condition (1) for A₂BO₄ becomes

Δμ_A + Δμ_O ≤ H(A₂BO₄) − H(ABO₃),

while that for AO is Δμ_A + Δμ_O ≤ H(AO). The lines are parallel, the stricter condition applies, and these three phases define no vertex.

**5. Errors per atom**

Energy errors are often quoted per atom. Let phase i have M_i atoms per formula unit, atomic fractions X_ij = N_ij/M_i and error e_i = δH_i/M_i. Dividing each row of NδΔμ = δH by M_i gives

XδΔμ = e.

The fractions in a row add to 1, so X maps the vector (1, …, 1) to itself, and so does X⁻¹. A uniform error e therefore shifts every chemical potential by e, however small the angles are.

For a binary A–B let x be the fraction of B. The two equations are

(1 − x₁)δΔμ_A + x₁δΔμ_B = e₁,
(1 − x₂)δΔμ_A + x₂δΔμ_B = e₂.

Put D = δΔμ_B − δΔμ_A. The left sides are δΔμ_A + x₁D and δΔμ_A + x₂D, so subtraction gives D = (e₂ − e₁)/(x₂ − x₁). Then δΔμ_A = e₁ − x₁D, and

δΔμ_B = e₁ + (1 − x₁)(e₂ − e₁)/(x₂ − x₁).  (9)

This is the straight line through the points (x₁, e₁) and (x₂, e₂), read off at x = 1. Close compositions make it a long extrapolation from a short base. The link with the angle is the determinant of X, which is x₂ − x₁, so that sinθ = |x₂ − x₁|/(|X₁||X₂|).

Equation (9) also shows when amplification is absent. If the error is a differentiable function e(x) of composition, then for x₂ → x₁

δΔμ_B → e(x₁) + (1 − x₁)e′(x₁),

which is finite. Amplification without limit requires errors per atom whose difference e₂ − e₁ does not shrink in proportion to x₂ − x₁.

For random errors with zero mean and covariance matrix C_H, multiplying (3) by its transpose and averaging gives

C_μ = N⁻¹ C_H (N⁻¹)ᵀ.  (10)

When the errors are strongly correlated, the off-diagonal elements of C_H can matter as much as its diagonal. Leaving them out treats similar phases as if their errors were unrelated.

**6. Elemental references and defect energies**

Let δE_i be the error of the total energy of phase i. The definition of H gives δH = δE − NδE^el, and (3) becomes

δΔμ = N⁻¹δE − δE^el.

The absolute potential is μ = Δμ + E^el, so

δμ = N⁻¹δE.  (11)

At a vertex where all active phases are compounds, the elemental errors cancel in μ. If an element is itself active, its energy is one of the E_i and its error remains.

A defect made by adding n_j atoms of element j (negative if removed) has a formation energy that contains −Σ_j n_jμ_j. With the Fermi level fixed on the absolute energy scale of the calculation, and with the charge corrections unchanged,

δE_f = δ(E_defect − E_host) − Σ_j n_jδμ_j.  (12)

For an oxygen vacancy n_O = −1, and the last term is +δμ_O. If the Fermi level is instead held fixed relative to a band edge, as is usual, an error of that edge adds q times itself for a defect of charge q.

**7. Worked example: the oxygen-poor limit of TiO₂**

The competing phases are Ti_mO_{2m−1} with m = 2, 3, 4. The energies are round model values in the rough range of titanium oxides, neither measured nor computed from first principles:

H(TiO₂) = −9.8 eV,
H_m = mH(TiO₂) + w_m,  w_m = (3.6 + 0.8/m) eV.

The host equality gives Δμ_Ti = H(TiO₂) − 2Δμ_O. Inserting this into (1) for member m,

m[H(TiO₂) − 2Δμ_O] + (2m − 1)Δμ_O ≤ H_m,

and collecting terms,

Δμ_O ≥ mH(TiO₂) − H_m = −w_m.  (13)

The strictest bound comes from the smallest w_m. Here that is w₄ = 3.8 eV, so the vertex is formed with Ti₄O₇, at Δμ_O = −3.8 eV and Δμ_Ti = −9.8 + 7.6 = −2.2 eV.

The active rows are (1, 2) and (4, 7), with determinant 7 − 8 = −1. Inverting the matrix gives

δΔμ_Ti = −7δH(TiO₂) + 2δH(Ti₄O₇),
δΔμ_O = 4δH(TiO₂) − δH(Ti₄O₇).

With 3 and 11 atoms per formula unit, the second line becomes

δΔμ_O = 12e₁ − 11e₂,  (14)

where e₁ belongs to TiO₂ and e₂ to Ti₄O₇. The coefficients add to 1, as they must. For member m they are 3m and −(3m − 1), so errors of size ε and opposite sign give (6m − 1)ε. The angle is 7.1° and the factor 11 for m = 2; for m = 4 they are 3.2° and 23.

Let TiO₂ be in error by +3 meV/atom and Ti₄O₇ by −3 meV/atom, with the other phases unchanged. Then δH is +9 and −33 meV per formula unit, and

δΔμ_O = 4 × 9 + 33 = 69 meV,
δΔμ_Ti = −7 × 9 − 2 × 33 = −129 meV.

The lines move by 9/√5 = 4.02 meV and −33/√65 = −4.09 meV, nearly opposite amounts. The vertex moves by √(69² + 129²) = 146 meV, as (6) leads one to expect.

**The other sign.** Reverse both errors, so that TiO₂ has −ε and Ti₄O₇ has +ε per atom. The bounds (13) for m = 4 and m = 3 become

−3.8 eV − 23ε  and  −3.8667 eV − 9ε.

They meet when 14ε equals the slack of Ti₃O₅, 66.67 meV, that is at ε = 4.76 meV/atom. Beyond this Ti₃O₅ sets the limit, up to about 44 meV/atom, where Ti₂O₃ takes over. At 10 meV/atom the linear law gives −230 meV, but the true shift is −66.7 − 90 = −156.7 meV. For the first choice of signs the shift at 10 meV/atom is the full +230 meV.

The asymmetry has a simple origin. The limit is the largest of several bounds, each linear in the energies, so it cannot lie below the bound set by Ti₄O₇. While TiO₂ remains stable, the linear law therefore gives a lower bound on the true shift of this limit. Competing phases can cut off a downward error, but they do not cut off an upward one.

**Random and smooth errors.** Let both errors per atom have standard deviation σ = 3 meV and correlation ρ. Equation (14) gives the variance

σ²(12² + 11² − 2 × 12 × 11ρ).

The standard deviation of Δμ_O is 48.8 meV for ρ = 0 and 15.7 meV for ρ = 0.9. For ρ = 1 it falls to σ itself. These figures belong to the linear law; large downward draws are cut off as just described.

For a smooth case take e(x) = 0.05x(1 − x)(1 + x) eV/atom, with x the oxygen fraction. At TiO₂ this is 18.5 meV/atom, much larger than the 3 meV/atom above. Yet Δμ_O shifts by 14.0 meV for m = 4 and by 13.0 meV for m = 400, which is also the tangent limit to this accuracy. The boundaries become almost parallel and nothing diverges.

**Elemental oxygen.** If the reference energy of oxygen is too high by 0.2 eV per atom and the total energies of the compounds are unchanged, the relative limit moves from −3.8 to −4.0 eV. Measured from the old zero it is still −3.8 eV, in agreement with (11).

**Consequences at 1300 K.** Here kT = 112 meV. For an ideal gas μ_O = ½μ(O₂), and μ(O₂) contains kT ln p. At fixed temperature a shift δμ_O multiplies the oxygen pressure assigned to the vertex by

exp(2δμ_O/kT) = exp(138/112) = 3.4.

The concentration of dilute oxygen vacancies is multiplied by exp(−δμ_O/kT) = 0.54. This holds at fixed Fermi level and counts the chemical-potential term of (12) alone. Under these conditions, opposite errors of 3 meV/atom in the two oxides nearly halve a predicted concentration, or nearly double it if both signs are reversed. The effect is weaker if the vacancies set the Fermi level themselves. For doubly charged vacancies balanced by dilute free electrons, the concentration varies as exp(−δμ_O/3kT), and the factor is 0.81.

**8. The model beside real titanium oxides**

Rutile TiO₂ does border on a series of reduced oxides Ti_mO_{2m−1}, and the model energies have the right rough size. The fall of w_m with m is an assumption of the model. Tabulated room-temperature enthalpies put w₂, w₃ and w₄ all between about 3.8 and 3.9 eV, the smallest for Ti₂O₃, and at high temperature entropy favours the higher members. A static calculation may therefore find Ti₂O₃ at the limit, where the factor is 11. The assumption that fails most plainly is the end of the series at m = 4, since real members continue at least to m = 9. Extending the model formula to m = 9 moves the limit to −3.69 eV, a change of +111 meV. The angle falls to 1.3° and the worst-case factor rises to 53. The slack of the next member is then 0.8(1/8 − 1/9) eV, about 11 meV, so the linear range for downward errors is short.

Whether a real functional error is amplified depends on its form. Charge counting with O²⁻ assigns two Ti³⁺ ions to each formula unit of Ti_mO_{2m−1}, for every m. If a functional misplaces each Ti³⁺ by the same energy a, and TiO₂ has no error, then δH_m = 2a and (13) gives δΔμ_O = −2a for every m. This may be a serious error, but it does not grow as the lines become parallel. What grows is a remainder that differs irregularly between the phases and keeps its size per atom, for example from unequal numerical convergence. If TiO₂ has no error, an irregular remainder that stays bounded per formula unit of Ti_mO_{2m−1} does not grow.

Temperature adds contributions that the static model omits. Treat the removed oxygen atom as three oscillators with a rough quantum ħω = 50 meV, and let all other vibrations be unchanged. By (13) the limit then changes by the free energy of this atom,

F_O = 3[ħω/2 + kT ln(1 − exp(−ħω/kT))] = −268 meV

at 1300 K. This exceeds the 69 meV studied above, so a static limit should not be converted into an absolute oxygen pressure. In the formation free energy of a vacancy the term cancels under the same assumption, because the defective crystal has lost the same oscillators and contributes −F_O.

A mismatch between the solids does not cancel in this way. Describe every atom of Ti₄O₇ by the same three oscillators. If all its frequencies are 1% higher than assumed, the formula for F_O, evaluated at 1.01ω and at ω, gives a free energy higher by about 3.4 meV per atom. Multiplied by −11, this changes the limit by −37 meV: vibrational errors are amplified by the same matrix.

Finally, let a fraction y = 0.005 of the oxygen sites in TiO₂ be vacant, again a rough value. Let a vacant site have the statistical weight z relative to a filled one. For independent sites y = z/(1 + z), so 1 + z = 1/(1 − y), and the grand potential changes by −kT ln(1 + z) = kT ln(1 − y) = −0.56 meV per site. In the host equality this change acts like an equal change of H(TiO₂). With two sites per formula unit and the coefficient 4, the limit moves by −4.5 meV, which is small here. This counts neutral vacancies. If each vacancy released two electrons, these would contribute as well. For non-degenerate electrons, for example localised on titanium ions, the shift would be about three times as large, near −13.5 meV. Electrons in a band with the free-electron mass would be degenerate at this density, and the shift would be larger, about −18 meV. The numerical output lists the main values of this section.

Values computed for the example and the checks

```
H(TiO2), model input: -9.8 eV per formula unit
H(Ti4O7), model: -35.4000 eV per formula unit
H(Ti3O5), model: -25.5333 eV per formula unit
H(Ti2O3), model: -15.6000 eV per formula unit
vertex mu_Ti, mu_O: -2.2000, -3.8000 eV
inverse matrix, Ti row: [-7.  2.]
inverse matrix, O row: [ 4. -1.]
per-atom coefficients of mu_O (TiO2, Ti4O7): [ 12. -11.]
angle TiO2/Ti4O7 boundaries: 3.180 degrees
m=2: angle 7.125 degrees, worst-case factor for mu_O 11
m=3: angle 4.399 degrees, worst-case factor for mu_O 17
m=4: angle 3.180 degrees, worst-case factor for mu_O 23
m=9: angle 1.332 degrees, worst-case factor for mu_O 53
opposite error per atom: 3.0 meV
errors of H, TiO2 and Ti4O7: 9.0, -33.0 meV per formula unit
boundary displacements: 4.025, -4.093 meV
shift of mu_Ti, mu_O: -129.0, 69.0 meV
length of vertex shift: 146.3 meV
slack of Ti3O5, Ti2O3: 66.67, 200.00 meV
error at which Ti3O5 takes over: 4.762 meV/atom
at 10 meV/atom, mu_O shift up: 230.0 meV
same, opposite sign, true shift: -156.7 meV
same, opposite sign, linear law: -230.0 meV
std of mu_O, 3 meV/atom, correlation 0.0: 48.84 meV
std of mu_O, 3 meV/atom, correlation 0.9: 15.70 meV
smooth error at TiO2: 18.519 meV/atom
smooth-error shift of mu_O, m=4: 13.958 meV
smooth-error shift of mu_O, m=400: 12.972 meV
smooth-error tangent limit: 12.963 meV
O reference error 0.2 eV: relative mu_O -4.0000 eV, on old zero -3.8000 eV
ternary: smallest pairwise angle 10.24 degrees
ternary: angle in host plane 7.56 degrees
rank of ABO3, AO, A2BO4 rows: 2
temperature 1300 K, kT 112.03 meV
oxygen pressure factor for the mu_O shift: 3.43
vacancy concentration factor: 0.540
neglected: members to m=9, mu_O -3.6889 eV, change 111.1 meV
vibrational quantum, rough input: 50 meV
neglected: vibrations of removed O, -268.3 meV
neglected: Ti4O7 frequencies 1% higher, -37.4 meV
neglected: vacancies on 0.5% of O sites, -4.49 meV
```
